# Double errors under on-die SEC: count the flips that reach the data

A small register file stores 8 data bits and 4 check bits per word in a binary linear single-error-correcting (SEC) code of length $n=12$ with $r=4$. We want the **visible miscorrection fraction** $f_{\rm vis}$: the share of double errors for which the decoder inverts a correct data bit.

## Conventions

- Positions run from 1 to 12. Column $h_i$ of the parity-check matrix is $i$ written in binary. This assignment is an assumed model code.
- Check bits sit at positions 1, 2, 4 and 8, data bits at the other eight. The read port delivers the data bits alone.
- All $\binom{12}{2}$ = 66 double errors are equally likely.
- The decoder flips position $k$ if the syndrome equals $h_k$, and flips nothing if no column matches.
- $\oplus$ is bitwise addition modulo 2, and $A_3$ is the number of codewords of weight 3.

## Wrong attempt (do not use)

> **This attempt is wrong.**
>
> 1. Errors at $i$ and $j$ give the syndrome $h_i\oplus h_j$. The decoder flips a third position $k$ when $h_i\oplus h_j=h_k$, that is, when $\{i,j,k\}$ supports a codeword of weight 3.
> 2. The code has $A_3$ = 17 such codewords, and each contains three pairs.
> 3. Each of these pairs makes the decoder corrupt a data bit, so $f_{\rm vis}=3A_3/\binom{n}{2}$.
> 4. The result is $f_{\rm vis}$ = 51/66 = 0.773.

## Symptom

The answer breaks an upper bound. Fix a data bit $k$ and collect the pairs with $h_i\oplus h_j=h_k$. Since $i$ determines $j$, these pairs are disjoint. They are drawn from the 11 positions other than $k$, so there are at most 5 of them. Eight data bits can therefore be the target of at most 40 double errors, but the attempt claims 51.

## Faulty line

Line 3 is at fault. The flipped position $k$ may be a check bit. For example, errors at positions 1 and 3 give the syndrome $1\oplus3=2$, so the decoder flips check bit 2. The stored word now has three errors, but the data gain no new one: the port shows the original error at position 3 and nothing more.

## Mended derivation

**All miscorrections.** Lines 1 and 2 stand. Two different codewords of weight 3 cannot share a pair, because $h_i\oplus h_j$ fixes the third column. The fraction of double errors turned into triple errors in the stored word is thus

$$f_{\rm tot}=\frac{3A_3}{\binom{n}{2}} .$$

**The value of $A_3$.** The 15 nonzero 4-bit vectors form $15\cdot14/6$ = 35 triples with zero sum. Each vector lies in 7 triples, and each two vectors share one triple. The code lacks the columns 13, 14 and 15, which do not form a triple because $13\oplus14=3$. Their absence removes $3\cdot7-3$ = 18 triples and leaves $A_3$ = 17.

**Visible miscorrections.** Sort the triples by the number $d$ of data positions they contain:

| $d$ | Triples | Count $A_3^{(d)}$ |
|---|---|---|
| 1 | {1,2,3}, {1,4,5}, {1,8,9}, {2,4,6}, {2,8,10}, {4,8,12} | 6 |
| 2 | {1,6,7}, {1,10,11}, {2,5,7}, {2,9,11}, {3,4,7}, {3,8,11} | 6 |
| 3 | {3,5,6}, {3,9,10}, {5,9,12}, {6,10,12}, {7,11,12} | 5 |

The case $d=0$ is absent, since the four check columns are linearly independent. In each triple, any one position can be the flipped one, with the other two in error. The flip lands on a data bit in $d$ of these three cases, so

$$f_{\rm vis}=\frac{\sum_d d\,A_3^{(d)}}{\binom{n}{2}}=\frac{1\cdot6+2\cdot6+3\cdot5}{\binom{12}{2}} .$$

This gives 33/66 = 0.500, and the count respects the bound of 40.

## The random-column average has the same trap

Draw $n$ distinct nonzero $r$-bit columns uniformly at random. For fixed $i$ and $j$, the sum $h_i\oplus h_j$ is nonzero and differs from both columns. The other $n-2$ columns are a uniform selection from the remaining $2^r-3$ vectors, and that set contains the sum. Hence

$$\langle f_{\rm tot}\rangle=\frac{n-2}{2^r-3},$$

which is 0.769 for $n=12$ and $r=4$. This average also counts flips into every position, check bits included, so it is an average of $f_{\rm tot}$ and not of $f_{\rm vis}$.

## Size of the error

| Quantity | Double errors | Fraction |
|---|---|---|
| Wrong answer for $f_{\rm vis}$ | 51 | 0.773 |
| Correct $f_{\rm vis}$ | 33 | 0.500 |
| Excess: flips into check bits | 18 | 0.273 |

The slip overstates the visible miscorrection fraction of this code by a factor of 1.55.